# Static second hyperpolarizability of helium: channels, Hartree-Fock and full CI

A helium atom with a fixed point nucleus is placed in a weak uniform static field of strength $F$ along $z$. Use nonrelativistic theory and atomic units. The electrons are in a spin singlet with spatial ground state $\psi_0$, and

$$H(F)=H_0+FV,\qquad V=z_1+z_2 .$$

The polarizability $\alpha$ and second hyperpolarizability $\gamma$ are defined by

$$E(F)=E_0-\tfrac12\alpha F^2-\tfrac1{24}\gamma F^4-\dots$$

Since the induced dipole is $-dE/dF=\alpha F+\gamma F^3/6+\dots$, a definition without these factorials would give a different number. All functions are real. In the full field $V$ is unbounded and an electron can tunnel out, so the expansion is understood as an asymptotic series for small $F$.

## Part (a): the fourth-order energy

**Question.** Express the coefficients $E_2$ and $E_4$ of $F^2$ and $F^4$ through the first-order function $\psi_1$ and the field-free states.

**Answer.** Reflection $z\to-z$ turns $H(F)$ into $H(-F)$, so $E$ is even in $F$. Write $\psi=\psi_0+F\psi_1+F^2\psi_2+\dots$, with every correction orthogonal to the normalized $\psi_0$. The Schrödinger equation, order by order, is

$$\begin{aligned}
(H_0-E_0)\psi_1&=-V\psi_0,\\
(H_0-E_0)\psi_2&=-V\psi_1+E_2\psi_0,\\
(H_0-E_0)\psi_3&=-V\psi_2+E_2\psi_1 .
\end{aligned}$$

Projecting the second and fourth orders on $\psi_0$ gives $E_2=\langle\psi_0|V|\psi_1\rangle$ and $E_4=\langle\psi_0|V|\psi_3\rangle$. The first-order equation removes $\psi_3$:

$$E_4=-\langle\psi_1|H_0-E_0|\psi_3\rangle
=\langle\psi_1|V|\psi_2\rangle-E_2\langle\psi_1|\psi_1\rangle .$$

Expanding $\psi_2$ in the states $n\neq0$ of $H_0$ gives $\psi_2=-\sum_{n\ne0}|n\rangle\langle n|V|\psi_1\rangle/(E_n-E_0)$, and therefore

$$E_4=-\sum_{n\neq0}\frac{|\langle n|V|\psi_1\rangle|^2}{E_n-E_0}-E_2\langle\psi_1|\psi_1\rangle .$$

The sum includes the continuum. The definitions give $\alpha=-2E_2$ and $\gamma=-24E_4$. Because $E_2<0$, the last term of $E_4$ is positive and lowers $\gamma$.

## Part (b): channels of total angular momentum

**Question.** Which total $L$ occur among the states $n$? Divide $\gamma$ accordingly and discuss the signs.

**Answer.** $V$ is the $z$ component of a vector operator, and $\psi_0$ has $L=0$. Hence $\psi_1$ has $L=1$, $M=0$. Acting with $V$ again could give $L=0,1,2$, but the amplitude for $L=1$ is proportional to the Clebsch-Gordan coefficient $\langle10;10|10\rangle$. This coefficient changes sign when its two equal angular momenta are exchanged, so it vanishes. S and D states remain, and $\gamma=\gamma_S+\gamma_D$ with

$$\gamma_D=24\sum_{n\in D}\frac{|\langle n|V|\psi_1\rangle|^2}{E_n-E_0},$$

$$\gamma_S=24\sum_{n\in S,\,n\ne0}\frac{|\langle n|V|\psi_1\rangle|^2}{E_n-E_0}+24E_2\langle\psi_1|\psi_1\rangle .$$

The renormalization term is assigned to S because it accompanies the return to the ground state, itself an S state. The D contribution cannot be negative. The S contribution is a difference and has no sign fixed by this formula.

## Part (c): the Hartree-Fock energy to fourth order

**Question.** In restricted Hartree-Fock both electrons occupy one orbital $\phi$, which relaxes in the field. Find $E_4$ from the first- and second-order orbitals.

**Answer.** Let $h$ be the kinetic plus nuclear operator, $(ab|cd)$ the Coulomb integral between the densities $ab$ and $cd$, and $J[ab]$ the potential of $ab$. For an unnormalized orbital with $N=\langle\phi|\phi\rangle$,

$$E[\phi]=\frac{2\langle\phi|h+Fz|\phi\rangle}{N}+\frac{(\phi\phi|\phi\phi)}{N^2}.$$

Put $\phi=\phi_0+\chi$, with $\chi\perp\phi_0$ and $n=\langle\chi|\chi\rangle$, so $N=1+n$. In integrals an index $k$ stands for $\phi_k$. The field-free orbital obeys $f\phi_0=\varepsilon\phi_0$ with $f=h+J[00]$. Thus $\langle0|h|\chi\rangle=-g$, where $g=(00|0\chi)$. Also $\varepsilon=h_{00}+(00|00)$ and $E_0=2h_{00}+(00|00)$.

It is convenient to expand

$$W=N^2(E-E_0)=2N\langle\phi|h+Fz|\phi\rangle+(\phi\phi|\phi\phi)-E_0N^2,$$

using

$$\begin{aligned}(\phi\phi|\phi\phi)={}&(00|00)+4g+4(0\chi|0\chi)+2(00|\chi\chi)\\&+4(0\chi|\chi\chi)+(\chi\chi|\chi\chi).\end{aligned}$$

The field-free terms, sorted by powers of $\chi$, are:

- Linear: $-4g+4g=0$.
- Quadratic: $2nh_{00}+2\langle\chi|h|\chi\rangle+2(00|\chi\chi)+4(0\chi|0\chi)-2nE_0$. Since $2nh_{00}-2nE_0=-2n\varepsilon$, this is $2\langle\chi|f-\varepsilon|\chi\rangle+4(0\chi|0\chi)$.
- Cubic: $-4ng+4(0\chi|\chi\chi)$.
- Quartic: $2n\langle\chi|h|\chi\rangle+(\chi\chi|\chi\chi)-E_0n^2$.

The field adds $2F(1+n)(2\langle0|z|\chi\rangle+\langle\chi|z|\chi\rangle)$, because $\langle0|z|0\rangle=0$.

Now set $\chi=F\phi_1+F^2\phi_2+F^3\phi_3+\dots$. Reflection makes $\phi_1,\phi_3$ odd and $\phi_2$ even. At order $F^2$,

$$E_2=2\langle1|f-\varepsilon|1\rangle+4(01|01)+4z_{01}.$$

Making this stationary gives, after projection off $\phi_0$,

$$(f-\varepsilon)\phi_1+2J[01]\phi_0+z\phi_0=0. \tag{1}$$

Multiplication by $\phi_1$ shows that the first two terms of $E_2$ sum to $-2z_{01}$, so $E_2=2z_{01}$ and $\alpha=-4z_{01}$. The term with $J[01]$ is the change of the mean field caused by the response; it is what makes the method coupled.

At order $F^4$, let $n_1=\langle1|1\rangle$. The terms containing $\phi_3$ are

$$4\langle3|f-\varepsilon|1\rangle+8(03|01)+4z_{03}=0$$

by equation (1). The remaining field terms are $4z_{12}+4n_1z_{01}$. On the other side, $N^2=1+2n_1F^2+\dots$, so $W_4=E_4+2n_1E_2=E_4+4n_1z_{01}$, and the terms $4n_1z_{01}$ cancel. By parity the cubic part contributes

$$-4n_1(00|02)+4(02|11)+8(01|12).$$

Collecting everything,

$$E_4=A+4\langle2|b\rangle+2\langle2|f-\varepsilon|2\rangle+4(02|02),$$

$$b=z\phi_1-n_1J[00]\phi_0+J[11]\phi_0+2J[01]\phi_1,$$

$$A=2n_1\langle1|h|1\rangle+(11|11)-E_0n_1^2 .$$

Variation of $\phi_2$, again projected off $\phi_0$, gives

$$(f-\varepsilon)\phi_2+2J[02]\phi_0+b=0. \tag{2}$$

Multiplying (2) by $2\phi_2$ shows that the two quadratic terms sum to $-2\langle2|b\rangle$. Hence

$$E_4=A+2\langle2|b\rangle .$$

## Part (d): orbital channels

**Question.** Divide the Hartree-Fock $\gamma$ by the angular momentum of $\phi_2$. What are the signs, and what happens if d orbitals are deleted from the basis?

**Answer.** $\phi_0$ is an s orbital and $\phi_1$ a p orbital. The function $b$ has even parity and is built from at most two powers of the field vector, so it contains s and d parts. In (2), $f$ and the map $\phi_2\mapsto J[02]\phi_0$ are invariant under rotation. They do not mix s with d, and

$$\gamma=\gamma_{\rm pair}+\gamma_s+\gamma_d,$$

$$\gamma_{\rm pair}=-24A,\qquad \gamma_l=-48\langle\phi_{2,l}|b\rangle .$$

The quantity $A=\langle\phi_1\phi_1|H_0-E_0|\phi_1\phi_1\rangle$ is $n_1^2$ times the energy excess of a doubly occupied, normalized $\phi_1$. If $\phi_0$ gives the lowest restricted Hartree-Fock energy, then $A\ge0$ and $\gamma_{\rm pair}\le0$. For each $l$, equation (2) gives

$$-\langle\phi_{2,l}|b\rangle=\langle\phi_{2,l}|f-\varepsilon|\phi_{2,l}\rangle+2(0\,\phi_{2,l}|0\,\phi_{2,l}).$$

The first term is nonnegative if $\phi_0$ is the lowest eigenfunction of $f$. The second is the Coulomb self-interaction of a density and is also nonnegative. Both orbital channels then raise $\gamma$.

Deleting d orbitals leaves $\phi_0$, $\phi_1$, $A$ and the s equation unchanged. It removes $\gamma_d$ and nothing else from the Hartree-Fock result.

## Part (e): a case without electron repulsion

**Question.** Switch off the electron repulsion. How are the orbital channels then related to the channels of total $L$?

**Answer.** Both descriptions are exact in this limit. With $f=h$, equation (1) gives $\langle1|h-\varepsilon|1\rangle=-z_{01}$, and $E_0=2\varepsilon$. Therefore

$$A=2n_1\langle1|h-\varepsilon|1\rangle=-2n_1z_{01},\qquad \gamma_{\rm pair}=48n_1z_{01}<0 .$$

The two-electron functions are $\psi_1=\phi_1\phi_0+\phi_0\phi_1$ and $\psi_2=\phi_2\phi_0+\phi_1\phi_1+\phi_0\phi_2$. In $\langle\psi_1|V|\psi_2\rangle$, the terms with $\phi_2$ contribute $2z_{12}$, which yields $\gamma_s+\gamma_d$. The term with $\phi_1\phi_1$ contributes $2n_1z_{01}$, or $-48n_1z_{01}=-\gamma_{\rm pair}$ to $\gamma$. Two p orbitals with $m=0$ have weight $1/3$ in S and $2/3$ in D, the squares of $\langle10;10|00\rangle$ and $\langle10;10|20\rangle$.

The renormalization term follows from $E_2=2z_{01}$ and $\langle\psi_1|\psi_1\rangle=2n_1$. It is $96n_1z_{01}=2\gamma_{\rm pair}$, all in S. Thus

$$\gamma_S=\gamma_s+\tfrac53\gamma_{\rm pair},\qquad
\gamma_D=\gamma_d-\tfrac23\gamma_{\rm pair}.$$

The sums agree, but the parts do not. Even without correlation, an s orbital channel is not an S channel. These two relations are derived for independent electrons and must not be used as identities for interacting helium.

## Part (f): the coupled Hartree-Fock number

**Question.** Equations (1) and (2) are solved for helium in the radial functions

$$u_{nl}(r)\propto(2\zeta r)^{l+1}e^{-\zeta r}L_n^{(2l+2)}(2\zeta r),$$

with $\zeta=2.0$ per bohr, $n=0,\dots,11$ and $l=0,1,2$. The Coulomb integrals are evaluated by Gauss-Legendre quadrature. The solution has $E_0=-2.86168$ hartree, $n_1=0.31299$, $\gamma_{\rm pair}=-5.444$, $\gamma_s=22.467$ and $\gamma_d=19.011$. Find $\gamma$ and interpret the parts.

**Answer.** The sum is

$$\gamma_{\rm HF}=-5.444+22.467+19.011=36.034 .$$

Orbitals with $l>2$ are not needed, since $\phi_0,\phi_1,\phi_2$ contain none. Repeating the calculation with ten functions per $l$ and $\zeta=2.3$ per bohr again gives 36.034. The coupled Hartree-Fock value is therefore about 36.03 atomic units.

Without d orbitals the result would be $36.034-19.011=17.023$, less than half of the total. The pair term has a direct energetic reading: $A=5.444/24=0.2268$ hartree per fourth power of the atomic unit of field. The factor $n_1^2$ carries the same power of the field, so it cancels in

$$\frac{A}{n_1^2}=\frac{0.2268}{(0.31299)^2}\approx2.32\ \text{hartree}.$$

This is how far the normalized pair $\phi_1\phi_1$ lies above the Hartree-Fock ground state. It is an expectation value and not an excitation energy.

## Part (g): the full CI number

**Question.** Full configuration interaction (CI) is now carried out in all singlet pairs $(l_1l_2)L$ formed from the functions of part (f), with twelve radial functions for each $l\le5$. Diagonalization of the S block and linear solutions in the P and D blocks give $\alpha=1.38384$ and $\langle\psi_1|\psi_1\rangle=0.70805$. The sum over excited S states contributes 30.075 to $\gamma$, and the D sum contributes 24.853. Find the channel values and $\gamma$, and compare with Hartree-Fock.

**Answer.** Since $E_2=-\alpha/2$, the renormalization term is

$$24E_2\langle\psi_1|\psi_1\rangle=-12(1.38384)(0.70805)=-11.758 .$$

Consequently

$$\gamma_S=30.075-11.758=18.317,\qquad \gamma_D=24.853,$$

$$\gamma_{\rm CI}=18.317+24.853=43.170 .$$

The D channel supplies 57.6 percent of the total. Full CI exceeds coupled Hartree-Fock by about 7.14, or 19.8 percent of the Hartree-Fock value. For comparison, the Hartree-Fock polarizability is 1.32223, and the full CI value is larger by

$$1.38384/1.32223-1=4.7\ \text{percent}.$$

Correlation thus has a larger relative effect on $\gamma$ than on $\alpha$ in this atom. The totals establish the size of the effect, not a mechanism for it. By part (e), subtracting the Hartree-Fock $\gamma_d$ from $\gamma_D$ would not isolate correlation.

One atomic unit of $\gamma$ is $e^4a_0^4/E_h^3$, where $a_0$ is the bohr and $E_h$ the hartree. The two results are $2.247\times10^{-63}$ for Hartree-Fock and $2.692\times10^{-63}$ for full CI, both in $\mathrm{C^4\,m^4\,J^{-3}}$.

## Part (h): convergence and range of validity

**Question.** The same full CI calculation, restricted to orbitals with $l\le l_{\max}$, gives the table below. What does it show about the role of d orbitals and about the basis limit? For what field is the quartic energy term one percent of the quadratic term?

| $l_{\max}$ | $E_0$ (hartree) | $\gamma_S$ | $\gamma_D$ | $\gamma$ |
|---|---:|---:|---:|---:|
| 1 | −2.90049 | 18.952 | 2.037 | 20.988 |
| 2 | −2.90271 | 18.387 | 24.808 | 43.196 |
| 3 | −2.90324 | 18.340 | 24.860 | 43.200 |
| 4 | −2.90340 | 18.323 | 24.855 | 43.178 |
| 5 | −2.90346 | 18.317 | 24.853 | 43.170 |

**Answer.** With s and p orbitals, a D state can be formed from two p electrons, but not from an s and a d electron. This leaves $\gamma_D=2.037$. Adding d orbitals raises it by 22.771, while $\gamma_S$ changes by $-0.565$. The added space contains sd and dd pairs in the D block, dd pairs in the S block and pd pairs in the P block, and it also alters $\psi_0$ and $\psi_1$; the table does not separate these effects. Unlike the Hartree-Fock case, deleting d orbitals here neither removes the whole D channel nor leaves the S channel unchanged.

The energy falls at every step, in keeping with the variational principle, which forbids a rise when a basis is enlarged. No such principle fixes the direction of $\gamma$. It rises slightly from $l_{\max}=2$ to 3, then falls by 0.022 and 0.008. The last value is 43.17, and the sequence is still descending.

The table points to a limit near 43 but does not determine it. A small last step is not a bound on the sum of all omitted steps. The radial basis is also finite. At $l_{\max}=3$, ten functions per $l$ with $\zeta=2.3$ per bohr reproduce 43.200, but this agreement does not bound the radial error, because two similar bases can share it. The small steps after $l_{\max}=2$, including the slight rise, therefore describe this basis and need not survive in the radial limit. Full CI is exact within its chosen orbital basis, not for the atom.

For the field strength, the ratio of the two energy terms is

$$\frac{\gamma F^4/24}{\alpha F^2/2}=\frac{\gamma}{12\alpha}F^2
=\frac{43.170}{12(1.38384)}F^2=2.60F^2 .$$

It equals 0.01 at $F=\sqrt{0.01/2.60}=0.062$ atomic units. This compares two terms of the series; it does not bound the remainder or the tunnelling rate. The static $\gamma$ also ceases to suffice when the field oscillates fast enough for its frequency to matter beside the excitation energies. Relativity and nuclear motion are omitted throughout.
